\section*{Modulated photocurrent for current doubling by an electron-injecting intermediate}

\section{What the result decides}

Two choices in the analysis of a modulated photocurrent depend on this result: whether the low-frequency current must be halved before it is converted into a hole flux, and which frequency enters the kinetic model as the injection rate. For an n-type photoanode at which each captured hole makes one intermediate, and each intermediate injects one electron,
\begin{equation}
H(\omega)=1+\frac{k}{k+i\omega}. \label{main}
\end{equation}
Here $H$ is the modulated current divided by the modulated hole current to the surface, $\omega$ is the angular frequency and $k$ is the injection rate. The gain is two for $\omega\ll k$ and one for $\omega\gg k$, and the imaginary part peaks in magnitude at $\omega=k$. If $f_{\rm pk}$ is the peak in hertz, then $k=2\pi f_{\rm pk}$.

\section{Model and signs}

The electrode is in depletion at fixed potential. Light sends $g$ holes per unit area and time to the surface. A dissolved or surface-bound donor captures each hole at once and becomes an intermediate of areal density $X$, which injects an electron into the conduction band:
\begin{equation}
{\rm donor}+h^+\rightarrow {\rm X},\qquad {\rm X}\xrightarrow{\;k\;}{\rm product}+e^- .
\end{equation}
Surface recombination of holes and losses of X other than injection are at first omitted. X is dilute, and the rates do not follow the small modulation of the band bending.

Anodic current is positive. Holes moving to the surface and electrons moving from it into the bulk both count as positive, so their currents add. Modulated quantities carry a tilde and vary as $\exp(+i\omega t)$; a response delayed by less than half a period then has a negative imaginary part. The opposite time convention changes the sign of $\operatorname{Im}H$.

\section{From the rate equation to the terminal current}

Each hole makes one X and each injection removes one:
\begin{equation}
\frac{dX}{dt}=g-kX. \label{balance}
\end{equation}
For the modulated part, $d/dt$ becomes $i\omega$, so $i\omega\tilde X=\tilde g-k\tilde X$ and
\begin{equation}
\tilde X=\frac{\tilde g}{k+i\omega}. \label{x}
\end{equation}

The external current also contains charging currents, so it must be derived from the circuit. Let $j_s$ be the carrier current through the depletion layer and $j_F$ the charge-transfer current through the Helmholtz layer. Their capacitances per area are $C_s$ and $C_H$, and their modulated voltages are $\tilde v_s$ and $\tilde v_H$. The same total current crosses both layers:
\begin{align}
\tilde j&=\tilde j_s+i\omega C_s\tilde v_s, &
\tilde j&=\tilde j_F+i\omega C_H\tilde v_H .
\end{align}
With series resistance $R$ and a fixed applied potential, $\tilde v_s+\tilde v_H+R\tilde j=0$. Solving for the two voltages and substituting gives
\begin{equation}
\frac{\tilde j-\tilde j_s}{i\omega C_s}+\frac{\tilde j-\tilde j_F}{i\omega C_H}+R\tilde j=0 .
\end{equation}
Multiply by $i\omega$ and collect the terms in $\tilde j$:
\begin{equation}
\tilde j\left(\frac1{C_s}+\frac1{C_H}+i\omega R\right)=\frac{\tilde j_s}{C_s}+\frac{\tilde j_F}{C_H}.
\end{equation}
Multiplication by the series capacitance $C=C_sC_H/(C_s+C_H)$ yields
\begin{equation}
\tilde j=\frac{C_H\tilde j_s+C_s\tilde j_F}{C_s+C_H}\,
\frac1{1+i\omega\tau_c},\qquad \tau_c=RC. \label{circuit}
\end{equation}

Assume prompt capture, and that ions from the solution neutralise the charge of a surface-bound X at once. Every hole that crosses the depletion layer is then matched by a charge transfer across the Helmholtz layer. Without this neutralisation $\tilde j_F$ would differ from $\tilde j_s$, but the difference enters \eqref{circuit} with the weight $C_s/(C_s+C_H)$, which is small when $C_s\ll C_H$. An injected electron crosses both layers. Hence
\begin{equation}
\tilde j_s=\tilde j_F=q(\tilde g+k\tilde X), \label{equal}
\end{equation}
where $q$ is the elementary charge. The capacitance weights in \eqref{circuit} then sum to one. For $\omega\tau_c\ll1$, substitution of \eqref{x} and division by $q\tilde g$ gives \eqref{main}.

\section{Reading the spectrum}

Put $u=\omega/k$ and multiply the fraction in \eqref{main} above and below by $1-iu$:
\begin{equation}
H=1+\frac{1-iu}{1+u^2},\quad
\operatorname{Re}H=1+\frac1{1+u^2},\quad
-\operatorname{Im}H=\frac{u}{1+u^2}. \label{parts}
\end{equation}
At low frequency the injected current follows the light and adds a second charge per hole. At high frequency the population of X cannot follow: injection continues at its mean rate, but its modulation vanishes. The gain of one therefore concerns the modulation and does not mean that injection has stopped.

The derivative of the imaginary part locates the peak:
\begin{equation}
\frac{d}{du}\frac{u}{1+u^2}=\frac{(1+u^2)-2u^2}{(1+u^2)^2}
=\frac{1-u^2}{(1+u^2)^2}.
\end{equation}
It is positive below $u=1$ and negative above it, so $-\operatorname{Im}H$ has its maximum, $1/2$, at $\omega=k$. Since $\operatorname{Re}H-\tfrac32=(1-u^2)/[2(1+u^2)]$,
\begin{equation}
\left(\operatorname{Re}H-\tfrac32\right)^2+(\operatorname{Im}H)^2
=\frac{(1-u^2)^2+4u^2}{4(1+u^2)^2}=\frac14 .
\end{equation}
The plot is a semicircle of radius $1/2$ centred at $3/2$ on the real axis.

The peak of the phase lag $\varphi$ is a different point. From \eqref{parts}, $\tan\varphi=u/(2+u^2)$, whose derivative is proportional to $2-u^2$. The largest lag lies at $\omega=\sqrt2\,k$ and is $\arctan[1/(2\sqrt2)]=19.5^\circ$. Where \eqref{main} holds, code that searches for the phase maximum must divide its frequency by $\sqrt2$ to obtain $k$. Other losses of X bring the phase maximum closer to the peak of $-\operatorname{Im}H$, so this factor no longer applies.

The same physics appears after a light step. With $X(0)=0$ and constant $g$, \eqref{balance} gives $X=(g/k)(1-e^{-kt})$, so
\begin{equation}
j(t)=qg\left[1+(1-e^{-kt})\right].
\end{equation}
If hole capture and the charging of the cell are both much faster than injection, the current rises almost at once to $qg$ and then doubles with time constant $1/k$.

\section{Losses and finite hole capture}

Suppose that X also disappears at rate $k_l$ by a reaction that passes no charge through the electrode. Then $\tilde X=\tilde g/(k+k_l+i\omega)$ and
\begin{equation}
H=1+\frac{k}{k+k_l+i\omega}. \label{loss}
\end{equation}
The peak gives the total rate $k+k_l$. Let $y=k/(k+k_l)$ be the injected fraction. The low-frequency gain is $1+y$, the peak height is $y/2$, and the injection rate is $k=y\,\omega_{\rm pk}$.

Now let surface holes of density $p$ be captured by the donor at rate $k_h$ and recombine with electrons at rate $k_r$. With $\kappa=k_h+k_r$,
\begin{equation}
\tilde p=\frac{\tilde g}{\kappa+i\omega},\qquad
\tilde X=\frac{k_h\tilde p}{k+k_l+i\omega}.
\end{equation}
A recombining electron travels from the bulk to the surface and is counted negatively:
\begin{align}
\tilde j_s&=q(\tilde g-k_r\tilde p+k\tilde X), &
\tilde j_F&=q(k_h\tilde p+k\tilde X). \label{general}
\end{align}
These currents enter \eqref{circuit}. At zero frequency both equal $q\tilde g\,\eta(1+y)$, where $\eta=k_h/\kappa$. A low-frequency gain below two therefore cannot by itself distinguish recombination from loss of X.

A separated plateau resolves this. If $k+k_l\ll\omega\ll\kappa$ and $\omega\tau_c\ll1$, $\tilde X$ is negligible while $\tilde p=\tilde g/\kappa$, and the gain is $\eta$. The ratio of the low-frequency gain to this plateau is $1+y$, free of $\eta$. It is also free of an unknown optical collection factor if that factor is constant over the range. Both statements need a constant $k_r$. If injected electrons make up much of the surface electron density, $k_r$ is modulated with the injected current at low frequency but not on the plateau. Appreciable recombination then lowers the ratio and moves the peak to higher frequency. Above $\kappa$, but below $1/\tau_c$, $\tilde p$ also vanishes and the gain tends to $C_H/(C_s+C_H)$. This is close to one when $C_s\ll C_H$.

\section{Shifts of the peak}

For small $\epsilon=k\tau_c$, the cell factor near the peak is $1-i\omega\tau_c$, so
\begin{equation}
-\operatorname{Im}\frac{H}{1+i\omega\tau_c}\simeq
\frac{u}{1+u^2}+\epsilon u\left(1+\frac1{1+u^2}\right).
\end{equation}
At $u=1+\delta$, the first term has slope $-\delta/2$ to first order and the second has slope $\epsilon$. Their sum vanishes at $\delta=2\epsilon$:
\begin{equation}
\omega_{\rm pk}\simeq k(1+2k\tau_c). \label{rcshift}
\end{equation}
Any other short delay $\theta$ of the whole signal acts in the same way and shifts the peak by the fraction $2k\theta$. These shifts hold for $k_l=0$. With loss of X, put $u=\omega/(k+k_l)$: the first term is reduced by the factor $y$ and the second has slope $(k+k_l)\theta$, so the fractional shift becomes $2(k+k_l)\theta/y=2k\theta/y^2$, with $\theta=\tau_c$ for the cell.

For slow capture, take $k_r=k_l=0$, a small ratio $r=k/k_h$ and $C_s/C_H\ll r$, so that the lag of hole capture in $\tilde j_F$ has negligible weight. The delayed part of $H$ is $1/[(1+iu)(1+iru)]$, so
\begin{equation}
-\operatorname{Im}H=\frac{(1+r)u}{(1+u^2)(1+r^2u^2)} .
\end{equation}
Setting its logarithmic derivative to zero gives
\begin{equation}
\frac{1-u^2}{u(1+u^2)}=\frac{2r^2u}{1+r^2u^2}.
\end{equation}
Near $u=1$ the left side is $-\delta$ and the right side is $2r^2$ to leading order. The peak therefore moves to $k[1-2(k/k_h)^2]$.

The cell also limits the high-frequency plateau. With prompt capture and $k\ll\omega\ll1/\tau_c$, the response is approximately $1-i(k/\omega+\omega\tau_c)$. The bracket is smallest when its two terms are equal, which places the best plateau reading at $\omega=\sqrt{k/\tau_c}$.

\section{Why two is a weak-light limit}

An intermediate can capture a second hole instead of injecting. Assume $N$ equal surface sites, so that a hole meets X with probability $X/N$ and then destroys it. Creation at the remaining sites minus this destruction gives
\begin{equation}
\frac{dX}{dt}=g\left(1-\frac{X}{N}\right)-g\frac{X}{N}-kX
=g\left(1-\frac{2X}{N}\right)-kX .
\end{equation}
For mean flux $g_0$, the steady density is $X_0=g_0/k'$ with $k'=k+2g_0/N$. The steady multiplication is $1+kX_0/g_0=1+k/k'$.

The modulated part obeys $(k'+i\omega)\tilde X=\tilde g(1-2X_0/N)$. The steady balance gives $1-2X_0/N=kX_0/g_0=k/k'$, hence
\begin{equation}
H=1+\frac{k^2}{k'(k'+i\omega)}. \label{second}
\end{equation}
The low-frequency gain is $1+(k/k')^2$, which is less than the steady multiplication: extra light also raises the chance that X is lost. The peak is at $k'$ and moves up with light level.

\section{Worked example: silicon in fluoride solution}

Consider n-type silicon etched under red light, with one hole and one injected electron per atom removed. The chosen rates are $k=2000\ {\rm s^{-1}}$ and $k_h=10^5\ {\rm s^{-1}}$. The mean hole current is $100\ \mu{\rm A/cm^2}$ and its modulation amplitude is $5\ \mu{\rm A/cm^2}$.

The peak is at $2000/(2\pi)=318$ Hz. There $|H|=\sqrt{1.5^2+0.5^2}=1.581$, and the current amplitude is $5\times1.581=7.91\ \mu{\rm A/cm^2}$. Equation \eqref{main} gives:
\begin{center}
\begin{tabular}{rrrr}
$f$ (Hz) & $\operatorname{Re}H$ & $-\operatorname{Im}H$ & $|\tilde j|$ ($\mu$A/cm$^2$)\\
1 & 2.000 & 0.003 & 10.00\\
100 & 1.910 & 0.286 & 9.66\\
318 & 1.500 & 0.500 & 7.91\\
1000 & 1.092 & 0.289 & 5.65\\
10000 & 1.001 & 0.032 & 5.01
\end{tabular}
\end{center}

\subsection{Cell and field}

Rough typical values are a doping $N_D=10^{15}\ {\rm cm^{-3}}$, band bending $V=0.50$ V, relative permittivity 11.7, $C_H=10\ \mu{\rm F/cm^2}$ and $R=10\ \Omega\,{\rm cm^2}$. The temperature is 298 K. Integrating Poisson's equation across the depletion layer gives the surface field $E$:
\begin{equation}
E^2\simeq\frac{2qN_D}{\varepsilon}(V-V_T),\quad
W=\frac{\varepsilon E}{qN_D},\quad
C_s=\varepsilon\frac{dE}{dV}=\frac{\varepsilon}{W},
\end{equation}
where $\varepsilon$ is the permittivity and $V_T=k_BT/q$. The term $V_T$ accounts for the electron tail at the inner edge. The results are $W=0.78\ \mu$m, $C_s=13.2\ {\rm nF/cm^2}$ and $E=0.012$ MV/cm. The charge of surface holes waiting for capture is neglected here. Their density, the mean hole flux divided by $k_h$, is about 8\% of the donor charge per area divided by $q$, and could raise $E$ by a similar fraction. The field remains far below the breakdown field of silicon, roughly 0.3 MV/cm.

The small $C_s$ controls the series capacitance, and $\tau_c=0.132\ \mu$s. By \eqref{rcshift} the cell raises the peak by $2\times2000\times1.32\times10^{-7}=0.05\%$. Slow capture lowers it by $2(0.02)^2=0.08\%$.

\subsection{Recombination and hole collection}

Estimate $k_r=\sigma v n_s$ with a rough capture cross-section $\sigma=10^{-15}\ {\rm cm^2}$ and electron velocity $v=10^7$ cm/s. The surface electron density $n_s$ has a dark part $N_De^{-V/V_T}=3.5\times10^6\ {\rm cm^{-3}}$ and an injected part $g_0/v=6.2\times10^7\ {\rm cm^{-3}}$. Thus $k_r\simeq0.7\ {\rm s^{-1}}$, and a fraction of about $7\times10^{-6}$ of the holes recombines at the surface. Weak band bending or more active surface states would raise this fraction. If the waiting holes are free rather than trapped in surface states, recombination inside the depletion layer and diffusion back into the bulk, both omitted here, remove roughly $10^{-4}$ of them for the 10 $\mu$s lifetime used below. This is more than the surface term but still negligible.

Holes made beyond the depletion layer must diffuse to it. Let $x$ start at its edge, and let $\alpha$, $D$ and $\tau_p$ be the absorption coefficient, hole diffusivity and lifetime. Per absorbed photon, the modulated hole density $n$ obeys
\begin{equation}
D n''-\frac{D}{L_\omega^2}n+\alpha e^{-\alpha(W+x)}=0,\quad
L_\omega=\frac{L}{\sqrt{1+i\omega\tau_p}},
\end{equation}
with $L=\sqrt{D\tau_p}$, $n(0)=0$ and a thick wafer. Multiply by $e^{-x/L_\omega}$ and integrate twice by parts. The terms in $n$ cancel except for the edge term $-Dn'(0)$, so the collected flux is
\begin{equation}
Dn'(0)=e^{-\alpha W}\frac{\alpha L_\omega}{1+\alpha L_\omega}.
\end{equation}
Adding the fraction $1-e^{-\alpha W}$ absorbed in the depletion layer gives
\begin{equation}
\Phi(\omega)=1-\frac{e^{-\alpha W}}{1+\alpha L_\omega}.
\end{equation}
With rough values $\alpha=3\times10^3\ {\rm cm^{-1}}$, $D=12\ {\rm cm^2/s}$ and $\tau_p=10\ \mu$s, $L=110\ \mu$m and $\Phi(0)=0.977$. To obtain the gain per collected hole, a modulated current divided by $q$ times the modulated incident photon flux must also be divided by $\Phi(\omega)$ and by the fraction of the light that enters the silicon.

\subsection{Combined response}

The prompt-capture estimate of the best plateau frequency is $\sqrt{k/\tau_c}/(2\pi)=19.6$ kHz. This lies above $\kappa/(2\pi)=15.9$ kHz, so it is not on the plateau of gain $\eta$. The gain stays near one only because $\eta\simeq1$ and $C_s\ll C_H$; with $k_r=k_h$, or $\eta=0.5$, it would be about 0.67 at this frequency. Equations \eqref{circuit} and \eqref{general}, multiplied by $\Phi(\omega)/\Phi(0)$, give a gain of 0.988 there. Hole collection accounts for a factor of 0.997. Most of the rest comes from slow capture: the real part of the delayed term,
\begin{equation}
\operatorname{Re}\frac{kk_h}{(k+i\omega)(k_h+i\omega)}
=\frac{kk_h(kk_h-\omega^2)}{(k^2+\omega^2)(k_h^2+\omega^2)},
\end{equation}
is negative for $\omega^2>kk_h$ and equals $-0.008$ here. Two successive lags have turned the injected current partly against the hole current.

A numerical search for the peak of this combined response, restricted to $\omega\ll1/\tau_c$, gives 318.4 Hz, or an apparent $k$ within 0.1\% of the input. The restriction matters: the cell produces a second maximum of $-\operatorname{Im}H$ near 1 MHz with height 0.50, against 0.51 for the injection peak, and it becomes the taller one when X has appreciable losses. The delay of hole collection raises the peak by about 0.05\%; together with the shift from the cell, this slightly outweighs the lowering by slow capture. These small errors belong to the chosen parameters and do not measure the accuracy of the mechanism.

\subsection{Second holes}

The mean flux is $g_0=10^{-4}/q=6.24\times10^{14}\ {\rm cm^{-2}s^{-1}}$, so $X_0\simeq g_0/k=3.1\times10^{11}\ {\rm cm^{-2}}$. An ideal (100) face has two atoms per square of the lattice parameter, or $N=6.8\times10^{14}\ {\rm cm^{-2}}$. The coverage is $4.6\times10^{-4}$, and \eqref{second} gives a low-frequency gain of 1.998. Setting $(k/k')^2=0.9$ gives the flux at which the gain falls to 1.9:
\begin{equation}
g_0=\frac{kN}{2}\left(\frac1{\sqrt{0.9}}-1\right),
\end{equation}
or a hole current of 5.9 mA/cm$^2$. This is a scale within the equal-site model; preferential capture by X would lower it.

\section{Comparison with real silicon}

The assumption most at risk is one injection per hole. Silicon in fluoride solution can deliver nearly four charges per absorbed photon at weak light, and fewer at stronger light. The doping and cell values above are ordinary, but $k$ and $k_h$ are chosen and must be determined for each solution and surface.

To size this omission, hold $k$ fixed and let three injections follow in series at that rate. Each step multiplies the modulated flux by $a=k/(k+i\omega)$, so
\begin{equation}
H_3=1+a+a^2+a^3 .
\end{equation}
The low-frequency gain is four, while the high-frequency gain remains one. A numerical search puts the peak at $0.52k$, or 166 Hz, with height 1.75. A semicircle between one and four would have height 1.5, so the shape also differs. Reading this peak as a single injection would give $k$ about 48\% too low. This figure belongs to equal rates. If each injection is slower than the one before it by orders of magnitude, the spectrum has separate arcs of height near $1/2$, each peaking close to its own rate. If the first injection is by far the slowest, all three follow it and give one arc of height near $3/2$ that peaks close to its rate.

\section{Use in a fitting code}

Subtract any modulated signal that remains when the light is blocked from the cell, correct the phase for the light source and amplifier, and fit the complex data. Equation \eqref{loss} serves when the plateau lies well below both $\kappa$ and $1/\tau_c$ and $\Phi(\omega)$ is constant over the range or has been divided out. Weakly absorbed light can violate the last condition: with $\alpha=60\ {\rm cm^{-1}}$ and $\tau_p=100\ \mu$s in the example, the lag of hole collection raises the peak by about 6\%. Multiply it by one free real amplitude if the hole flux is unknown or surface recombination with constant $k_r$ cannot be excluded. If second-hole capture is negligible and $k_r$ is constant, the ratio of the two plateaus then gives $1+y$, and $k=y\,\omega_{\rm pk}$.

Use \eqref{circuit} and \eqref{general} when these ranges overlap. Repeat the measurement at a lower mean light level: in the equal-site model without other losses of X, weaker second-hole capture then lets the peak fall towards $k$ and the gain rise towards two. After correction for the cell, slow capture and hole collection, a ratio of low-frequency gain to plateau above two lies outside the single-injection model and calls for further injection steps or another source of gain. A small excess is not such evidence: if the charge of a surface-bound X crosses the Helmholtz layer only on injection, one injection gives the ratio $2(1+C_s/C_H)$. A ratio of two alone does not identify the chemistry; it is consistent with one delayed electron per promptly captured hole.

Numerical values quoted here were computed with a short program.
